\section*{Why Electrically Detected Rabi Oscillations Double When Both Pair Spins Turn}

\section{The situation}

At an illuminated Si/SiO$_2$ interface an electron in a shallow trap can recombine through a nearby silicon dangling bond. Both sites carry a spin $1/2$, and recombination is fast when the two spins form a singlet and slow when they form a triplet. Singlet pairs therefore disappear first, and the pairs that remain are mostly parallel. A microwave pulse that turns the spins changes how many pairs can recombine quickly, and the recombined charge oscillates with the pulse length.

If the pulse turns one member of the pair, the charge oscillates at the Rabi frequency. If it turns both equally, the charge oscillates at twice that frequency, although neither spin turns faster. The reason is that recombination senses the alignment of one spin relative to the other. Half a Rabi period flips one driven spin and leaves the pair antiparallel. The same pulse applied to both spins leaves them parallel again, so the signal has already completed a cycle.

It is tempting to identify the doubled signal with the singlet content at the end of the pulse. That content is zero when equal rotations act on parallel spins. The signal also needs a small difference between the Larmor frequencies, which acts after the pulse.

\section{What the pulse does to the alignment}

Label the trap electron $a$ and the dangling bond $b$. A linear microwave field $2B_1\cos\omega t$ contains a component of amplitude $B_1$ that rotates with the spins. The counter-rotating component is dropped here and sized later. In the frame rotating at $\omega$, with couplings between the spins neglected during the pulse,
\begin{equation}
\frac{H}{\hbar}=\sum_{j=a,b}\left(\delta_j S_{jz}+\Omega_j S_{jx}\right),\qquad
\Omega_j=\frac{g_j\mu_B B_1}{\hbar},\qquad \delta_j=\omega_j-\omega ,
\end{equation}
where $\omega_j$ is the Larmor frequency of spin $j$. The operator $\sigma_{az}\sigma_{bz}$ is $+1$ for parallel and $-1$ for antiparallel spins. The antiparallel probability is therefore
\begin{equation}
P=\frac{1-\langle\sigma_{az}\sigma_{bz}\rangle}{2}.
\label{eq:P}
\end{equation}

Each spin precesses about an axis with components $(\Omega_j,0,\delta_j)/W_j$ at the rate $W_j=\sqrt{\Omega_j^2+\delta_j^2}$. Split the initial $z$ direction into a part along this axis, which stays, and a part perpendicular to it, which rotates. The $z$ component that remains after time $t$ is
\begin{align}
m_j(t)&=\frac{\delta_j^2}{W_j^2}+\frac{\Omega_j^2}{W_j^2}\cos W_jt
=1-\frac{\Omega_j^2}{W_j^2}(1-\cos W_jt)\nonumber\\
&=1-\frac{2\Omega_j^2}{W_j^2}\sin^2\frac{W_jt}{2}.
\label{eq:m}
\end{align}
In the Heisenberg picture, $\sigma_{jz}(t)=m_j\sigma_{jz}$ plus terms in $\sigma_{jx}$ and $\sigma_{jy}$. Those terms flip a spin. In the product $\sigma_{az}(t)\sigma_{bz}(t)$ they have no expectation value if the initial state is a mixture of the four states $\uparrow\uparrow$, $\uparrow\downarrow$, $\downarrow\uparrow$, $\downarrow\downarrow$ without coherence. Then
\begin{equation}
\langle\sigma_{az}\sigma_{bz}\rangle(t)=
\langle\sigma_{az}\sigma_{bz}\rangle(0)\,m_a(t)\,m_b(t).
\label{eq:product}
\end{equation}
A mixture of $\uparrow\uparrow$ and $\downarrow\downarrow$ thus gives the same signal as $\uparrow\uparrow$ alone, and thermal polarization of the individual spins matters only through the initial alignment.

For parallel spins the initial alignment is $+1$. If only $a$ is driven, on resonance, then $m_a=\cos\Omega t$ and $m_b=1$, so
\begin{equation}
P_{\rm one}=\frac{1-\cos\Omega t}{2}=\sin^2\frac{\Omega t}{2}.
\label{eq:one}
\end{equation}
If both are driven equally on resonance, both factors are $\cos\Omega t$:
\begin{equation}
P_{\rm both}=\frac{1-\cos^2\Omega t}{2}=\frac{\sin^2\Omega t}{2}
=\frac{1-\cos2\Omega t}{4}.
\label{eq:both}
\end{equation}
The frequency doubles and the largest $P$ falls from 1 to $1/2$. The loss of contrast has a simple origin: after a quarter period both spins lie in the transverse plane, where measurements along $z$ find them antiparallel half the time.

Unequal drives show what kind of doubling this is. On resonance,
\begin{equation}
\cos\Omega_at\cos\Omega_bt=
\tfrac12\cos(\Omega_a+\Omega_b)t+\tfrac12\cos(\Omega_a-\Omega_b)t .
\end{equation}
The doubled line is the sum frequency. Its partner, the difference frequency, moves to zero when the drives are equal and becomes part of the constant background.

\section{How recombination reads the alignment}

\subsection{The state at the end of the pulse}

Write $c=\cos(\Omega t/2)$ and $s=\sin(\Omega t/2)$. A resonant pulse takes $\uparrow$ to $c\uparrow-is\downarrow$. With one spin driven, and up to an overall phase, the pair becomes $c\uparrow\uparrow-is\downarrow\uparrow$. The state $\downarrow\uparrow$ is half singlet, so the singlet content is $\frac12\sin^2(\Omega t/2)$. With both driven,
\begin{align}
(c\uparrow-is\downarrow)(c\uparrow-is\downarrow)
&=c^2\uparrow\uparrow-isc(\uparrow\downarrow+\downarrow\uparrow)-s^2\downarrow\downarrow\nonumber\\
&=c^2\uparrow\uparrow-i\sqrt2\,sc\,T_0-s^2\downarrow\downarrow .
\end{align}
Here $T_0=(\uparrow\downarrow+\downarrow\uparrow)/\sqrt2$ is a triplet. Its probability is $2s^2c^2=\frac12\sin^2\Omega t$, in agreement with Eq.~(\ref{eq:both}), and the singlet content is zero. By the same symmetry a pair that starts as a singlet $S$ does not respond to equal rotations. The signal in Eq.~(\ref{eq:both}) belongs to pairs without that initial coherence.

\subsection{The Larmor difference after the pulse}

Let $k_S$ and $k_T$ be the singlet and triplet recombination rates, $\bar k=(k_S+k_T)/2$, $\kappa=k_S-k_T$, and $\Delta\omega=\omega_b-\omega_a$, taken positive. Parallel pairs decay at $k_T$. In the basis $(\uparrow\downarrow,\downarrow\uparrow)$ the singlet and $T_0$ projectors are $(1-X)/2$ and $(1+X)/2$, where $X$ exchanges the two states. The loss operator is
\begin{equation}
K=k_S\frac{1-X}{2}+k_T\frac{1+X}{2}=\bar k-\frac{\kappa}{2}X .
\end{equation}
With $Z=+1$ for $\uparrow\downarrow$ and $-1$ for $\downarrow\uparrow$, the effective Hamiltonian and its eigenvalues are
\begin{align}
\frac{H_{\rm eff}}{\hbar}&=-\frac{\Delta\omega}{2}Z-\frac{i}{2}K
=-\frac{i\bar k}{2}-\frac{\Delta\omega}{2}Z+\frac{i\kappa}{4}X,\\
\lambda_\pm&=-\frac{i\bar k}{2}\pm\sqrt{\frac{\Delta\omega^2}{4}-\frac{\kappa^2}{16}} .
\end{align}
The last line uses the fact that $X$ and $Z$ anticommute and square to one. For $\Delta\omega>\kappa/2$ the square root is real, and both eigenstates lose probability at the rate $\bar k$.

A state that starts as $T_0$ also shows a small ripple. Its population $n$ obeys $dn/dt=-\bar kn+(\kappa/2)\langle X\rangle$, where $\langle X\rangle\simeq n\cos\Delta\omega t$ to leading order. Integrating the cosine gives a correction of order $\kappa/(2\Delta\omega)$. When this is small, the recombined fractions after a collection time $T_c$ are
\begin{equation}
F_{\rm anti}=1-e^{-\bar kT_c},\qquad F_{\rm par}=1-e^{-k_TT_c}.
\label{eq:F}
\end{equation}
The total is $F_{\rm par}+(F_{\rm anti}-F_{\rm par})P$, which is linear in $P$. If $\Delta\omega=0$, a $T_0$ pair decays at $k_T$ like a parallel pair, and the two-spin signal vanishes. Equal driving thus asks for a window, $\kappa/2\ll\Delta\omega\ll\Omega$: the difference must be small for the pulse but large for the slow readout.

\subsection{What weak coupling means}

An exchange term $\hbar J\,\mathbf S_a\cdot\mathbf S_b$ separates $T_0$ from $S$ by $J$, while the Larmor difference couples them with matrix element $\Delta\omega/2$. The two-level Rabi formula gives, without recombination,
\begin{align}
P_S(t)&=\frac{\Delta\omega^2}{\Delta\omega^2+J^2}
\sin^2\frac{\sqrt{\Delta\omega^2+J^2}\,t}{2},\nonumber\\
\overline{P_S}&=\frac12\,\frac{\Delta\omega^2}{\Delta\omega^2+J^2}.
\end{align}
The mean share is $1/2$ for weak exchange and tends to zero for strong exchange. Dipolar coupling also separates $T_0$ from $S$ and must be small on the same scale.

\section{When the doubled line takes over}

Place the carrier midway between the resonances, so that $\delta_a=-\Delta\omega/2$ and $\delta_b=\Delta\omega/2$, with equal $\Omega$. Then $m_a=m_b=q+r\cos Wt$, where $r=\Omega^2/W^2$ and $q=1-r=\Delta\omega^2/(4W^2)$. Squaring gives
\begin{equation}
m_am_b=q^2+\frac{r^2}{2}+2qr\cos Wt+\frac{r^2}{2}\cos2Wt .
\end{equation}
By Eq.~(\ref{eq:P}) the amplitudes in $P$ are half of these: $qr$ at $W$ and $r^2/4$ at $2W$. They are equal when $q=r/4$, that is, when $\Delta\omega^2/4=\Omega^2/4$, or
\begin{equation}
\Omega=\Delta\omega .
\label{eq:cross}
\end{equation}
A stronger drive favours the doubled line. A much weaker one at this carrier turns neither spin appreciably. To drive one member alone, the carrier must be moved onto its resonance with $\Omega\ll\Delta\omega$.

\section{The same pair at two microwave frequencies}

\subsection{Setting and initial state}

Take $g_a=2.000$ and $g_b=2.005$, rough values for a shallow trap electron and a dangling bond, and $B_1=0.30$~mT. The mean $g$ factor gives $\Omega/2\pi=8.408$~MHz for both spins. $B_1$ and the recombination rates are held fixed, while the carrier and static field change together.

At 10~GHz the static field is 357.24~mT, the carrier sits on the trap resonance, and the dangling bond is detuned by 25.00~MHz. At 1~GHz the field is 35.68~mT, the resonances differ by 2.50~MHz, and the carrier lies midway. The Larmor difference scales with the static field, so lowering the field brings both spins under the same drive.

Choose $k_S=0.100$ and $k_T=0.001~\mu$s$^{-1}$. Random generation at total rate $G$ feeds antiparallel and parallel pairs equally, with $G/2$ each. Their steady numbers are $G/(2\bar k)$ and $G/(2k_T)$, and the initial antiparallel fraction is
\begin{equation}
p_0=\frac{1/\bar k}{1/\bar k+1/k_T}=\frac{k_T}{k_T+\bar k}
=\frac{0.001}{0.0515}=0.0194 .
\end{equation}
The initial alignment is $1-2p_0=0.961$. It scales the signal without changing its frequency.

\subsection{Charge}

For $T_c=20~\mu$s, Eq.~(\ref{eq:F}) gives $F_{\rm anti}=0.636$ and $F_{\rm par}=0.020$. Assume $N=10^6$ pairs and one elementary charge $e$ per recombination, without photoconductive gain. The extra charge relative to no pulse is
\begin{align}
Q&=Ne(1-2p_0)(F_{\rm anti}-F_{\rm par})\frac{1-m_am_b}{2}\nonumber\\
&\simeq160~{\rm fC}\times0.961\times0.616\,\frac{1-m_am_b}{2}
\simeq95~{\rm fC}\,\frac{1-m_am_b}{2}.
\end{align}
The values below come from a fuller numerical calculation, which diagonalizes the pair Hamiltonian for the pulse and exponentiates $H_{\rm eff}$ for the collection time, starting from the steady state. Recombination during the short pulse is neglected.

\begin{center}
\begin{tabular}{ccc}
Pulse (ns) & $Q$ at 10 GHz (fC) & $Q$ at 1 GHz (fC)\\
29.7 & 47.4 & 47.5\\
59.5 & 85.7 & 4.1\\
89.2 & 47.4 & 47.2\\
118.9 & 1.7 & 0.2
\end{tabular}
\end{center}

The pulse of 59.5~ns, half a Rabi period, separates the cases. At 10~GHz it gives the largest charge in the table; at 1~GHz it nearly removes the signal. The 10~GHz value stays below 95~fC because the detuned dangling bond still tilts a little: its factor $\Omega^2/W_b^2$ is $8.408^2/(8.408^2+25.00^2)=0.10$. The 4.1~fC left at 1~GHz reflects the detuning of $\pm1.25$~MHz, which makes both flips incomplete.

A Fourier analysis of the computed charge over pulse lengths up to 2~$\mu$s, without damping, gives dominant frequencies of 8.40 and 17.00~MHz. Their ratio is 2.02. The small excess over two comes mainly from the detuning, since $2\sqrt{8.408^2+1.25^2}=17.00$~MHz.

At 1~GHz the crossover of Eq.~(\ref{eq:cross}) lies at 2.5~MHz, or $B_1=0.089$~mT. At 0.30~mT, $r=0.978$ and $q=0.022$. The amplitudes in $P$ are then 0.02 at $W$ and 0.24 at $2W$, so the doubled line dominates.

\section{How robust the result is}

For weak coupling, take a distance of 15~nm. The dipolar strength $\mu_0(g\mu_B)^2/(4\pi R^3h)$ is then 0.015~MHz. A crude exchange estimate multiplies the density of a hydrogen-like orbital of radius 2~nm at that distance by a contact strength of 1~eV times $(0.3~{\rm nm})^3$; it gives 0.08~MHz. With both couplings included and the pair axis along the field, the charge at 1~GHz changes by at most 0.17\% of its peak for pulses up to one Rabi period. This figure holds for the nominal Larmor difference. With the line shifts of 0.05~mT rms considered below, some pairs have a difference comparable to the couplings, and the averaged charge near the peaks falls by about 2\%. Exchange rises exponentially as the distance shrinks. In this crude estimate it reaches the 1~GHz Larmor difference of 2.5~MHz near 11.5~nm, so pairs only a few nanometres closer leave the weak-coupling regime.

Integrating each spin in the laboratory frame with the full linear field and its own $g$ factor changes $P$ by less than 0.01 in either case, again up to one Rabi period. The counter-rotating field is not a concern here.

Line width matters more. For a small detuning, Eq.~(\ref{eq:m}) at half a Rabi period gives $m_j\simeq-1+2\delta_j^2/\Omega^2$, and hence
\begin{equation}
P_{\rm both}(\pi/\Omega)\simeq\frac{\delta_a^2+\delta_b^2}{\Omega^2}.
\label{eq:dip}
\end{equation}
Average Eqs.~(\ref{eq:P}) and~(\ref{eq:m}) for parallel spins over independent Gaussian line shifts of 0.05~mT rms for each spin and a $B_1$ spread of 5\% rms. At 1~GHz, after one, two and three quarter periods, $P$ is 0.50, 0.10 and 0.47. The dip that marks doubling survives. At 10~GHz the values are 0.50, 0.88 and 0.47, so the signal is large where the 1~GHz signal dips. The exact maximum comes slightly after half a period, because the detuned dangling bond also precesses a little.

Dephasing fills the same dip. For both spins on resonance and a transverse decay time $T_2=1.0~\mu$s, the Bloch equations give $P=0.029$ instead of zero at half a period.

Spin-lattice relaxation acts before the pulse by turning parallel pairs into antiparallel ones. If each spin relaxes in a time $T_1$, the alignment flips at the rate $1/T_1$ in either direction. Equal generation of the two kinds then requires $(\bar k+2/T_1)A=(k_T+2/T_1)B$ for their numbers $A$ and $B$, so
\begin{equation}
p_0=\frac{k_T+2/T_1}{k_T+\bar k+4/T_1}.
\end{equation}
For $T_1=100~\mu$s, $p_0$ rises to 0.23 and the initial alignment falls from 0.961 to 0.541. This sizes the initial state alone; relaxation during collection would alter the charge further. Thermal polarization at 5~K and 10~GHz is 0.048, small compared with the alignment made by selective recombination.

\section{Real interfaces and practical use}

The model gives every pair the same $g$ factors, rates and distance. At a real interface the dangling-bond $g$ factor varies with orientation by several thousandths, so the Larmor difference can be well below or above the value used here. The assumed line width is on the narrow side. Doubling it to 0.10~mT rms makes the line-shift part of Eq.~(\ref{eq:dip}) $2(2.80/8.408)^2=0.22$, compared with a peak near 0.5. The leading-order formula overstates this part, whose exact average is 0.18. With the 1~GHz detuning and the $B_1$ spread included, $P$ after one, two and three quarter periods is 0.50, 0.21 and 0.44. At 0.20~mT rms the values are 0.49, 0.42 and 0.37, so the half-period value no longer lies below both neighbours. A phosphorus donor is a harder partner: its nuclear spin splits the resonance by roughly 4~mT, and this splitting does not shrink in proportion to the static field.

To look for equal driving, lower the static field and carrier together, or raise $B_1$, until $\Omega$ is well above both the Larmor difference and the line widths. Keep the Larmor difference above the couplings and recombination rates. To address one spin, use a higher field and put the carrier on that resonance with $\Omega\ll\Delta\omega$.

The assignment also affects pulse calibration. When both spins turn equally, the first signal maximum marks a quarter turn of each spin, and the first return to the baseline marks a half turn. Reading that maximum as a half turn would overestimate $B_1$ by a factor of two. An independent calibration of $B_1$ removes the ambiguity. Without one, keep the carrier on one of the two resonances and vary the drive. For $\Omega\ll\Delta\omega$ only the resonant spin turns and the signal frequency is $\Omega$. As the drive grows, this line fades and two lines of equal amplitude appear at $W\pm\Omega$, with $W=\sqrt{\Omega^2+\Delta\omega^2}$; they overtake it at $\Omega=\sqrt2\,\Delta\omega$. For $\Omega\gg\Delta\omega$ the upper line approaches $2\Omega$ and the lower one becomes a slow beat near $\Delta\omega^2/(2\Omega)$, which must be set aside. A slope of the fast line against $B_1$ that doubles between these limits supports the assignment to a pair whose members both turn.
